# Oscillating Interaction of Two Weak Adatoms on a Surface-State Electron Gas

## 1. A change of sign within one nanometre

Two weakly scattering adatoms sit on a metal surface whose surface-state band has effective mass $0.4\,m_e$ and is filled to $0.4$ eV above its bottom. In the model below, their interaction energy is $+25.3$ µeV at a separation of 4 nm and $-26.5$ µeV at 5 nm. At 8 nm it is still $-10.1$ µeV. These are second-order values; repeated scattering (section 7) keeps these signs but lowers the value at 4 nm to about $+16$ µeV. Each adatom acts on the electrons at one point, so neither the alternating sign nor the long reach can come from the adatom potentials themselves. Both come from the electrons between the adatoms. The sign alternates because of the electron wavelength at the upper edge of their energy distribution, and the reach is long because that edge is sharp.

## 2. Model and conventions

The surface-state electrons are free in two dimensions, with two spin states and energy $E=\hbar^2k^2/2m$ measured from the band bottom. They do not interact with each other, and they fill all states up to $E_F=\hbar^2k_F^2/2m$. The bulk metal acts as a reservoir, so $E_F$ stays fixed when the adatoms move. The energy to calculate is therefore the grand potential $\Omega$ of the electrons, with the adatoms at rest.

Each adatom is a contact potential $U\delta(\mathbf r)$. The strength $U$ is an energy times an area and is understood as an effective value that already includes screening. Its dimensionless measure is

$$u=\frac{mU}{\hbar^2},\qquad |u|\ll1 .$$

The adatoms are a distance $R$ apart, $x=k_FR$, and $W(R)$ is the part of $\Omega$ that depends on $R$, with $W\to0$ as $R\to\infty$.

## 3. The energy from counting levels

At zero temperature every occupied level contributes $E-E_F$ to $\Omega$. Let $N(E)$ be the number of levels per spin below $E$. Integration by parts gives

$$\Omega=2\int^{E_F}(E-E_F)\frac{dN}{dE}\,dE=-2\int^{E_F}N(E)\,dE .$$

The boundary term vanishes: $E-E_F$ is zero at the top and $N$ is zero at the bottom.

Let $G=(E+i0-H)^{-1}$, with $H=H_0+V$, and let $G_0$ belong to $H_0$. The density of levels is $-\frac1\pi\,\mathrm{Im\,Tr}\,G$, and $\mathrm{Tr}\,G=\frac{d}{dE}\ln\det(E-H)$. Since $E-H=(E-H_0)(1-G_0V)$, the change in $N$ caused by $V$ is $-\frac1\pi\,\mathrm{Im}\ln\det(1-G_0V)$. Hence

$$\Delta\Omega=\frac2\pi\,\mathrm{Im}\int_{-\infty}^{E_F}\ln\det(1-G_0V)\,dE .$$

For two contact potentials the determinant is that of a $2\times2$ matrix. Write $g=G_0(0,E)$ for the return to the same adatom and $G_0(R,E)$ for the passage to the other. Then

$$\det(1-G_0V)=(1-Ug)^2-U^2G_0(R)^2=(1-Ug)^2\left[1-t^2G_0(R)^2\right],\qquad t=\frac{U}{1-Ug}.$$

The factor $(1-Ug)^2$ describes two isolated adatoms and does not contain $R$. What remains is

$$W(R)=\frac2\pi\,\mathrm{Im}\int_{-\infty}^{E_F}\ln\left[1-t^2G_0(R,E)^2\right]dE. \tag{1}$$

In two dimensions the real part of $g$ diverges logarithmically for a true point potential. A finite range cuts the divergence off, and the result can be absorbed into $U$, which then means the strength seen by electrons at $E_F$. In the lowest order, $t=U$ and $\ln(1-y)\approx-y$, so $g$ drops out:

$$W(R)=-\frac{2U^2}{\pi}\,\mathrm{Im}\int_{-\infty}^{E_F}G_0(R,E)^2\,dE. \tag{2}$$

For unequal adatoms $U^2$ becomes $U_1U_2$. The overall sign then reverses if one attracts electrons and the other repels them.

## 4. The closed form

The Green function obeys $(\nabla^2+k^2)G_0=(2m/\hbar^2)\,\delta(\mathbf r)$ with outgoing waves. Away from the origin the outgoing solution is the Hankel function $H_0=J_0+iY_0$ (from here on $H_0$ denotes this function, not the Hamiltonian). Near the origin $H_0\approx(2i/\pi)\ln r$, so $-\frac i4H_0\approx\frac1{2\pi}\ln r$. The gradient of this has unit flux through a small circle, as a unit source requires. Therefore

$$G_0(R,E)=-\frac{im}{2\hbar^2}H_0(kR),\qquad
\mathrm{Im}\,G_0^2=-\frac{m^2}{4\hbar^4}\,\mathrm{Im}(J_0+iY_0)^2=-\frac{m^2}{2\hbar^4}J_0Y_0 .$$

Below the band, $k$ is imaginary and $G_0$ is real, so these energies contribute nothing to (2). With $dE=(\hbar^2k/m)\,dk$ and $y=kR$,

$$W=\frac{m^2U^2}{\pi\hbar^4}\int_0^{E_F}J_0Y_0\,dE=\frac{mU^2}{\pi\hbar^2R^2}\int_0^{x}y\,J_0(y)Y_0(y)\,dy .$$

The integral equals $\frac{x^2}{2}(J_0Y_0+J_1Y_1)$. To see this, use $J_0'=-J_1$ and $(xJ_1)'=xJ_0$, with the same rules for $Y$:

$$\frac{d}{dx}\frac{x^2J_0Y_0}{2}=xJ_0Y_0-\frac{x^2}{2}(J_1Y_0+J_0Y_1),\qquad
\frac{d}{dx}\frac{(xJ_1)(xY_1)}{2}=\frac{x^2}{2}(J_0Y_1+J_1Y_0).$$

The sum is $xJ_0Y_0$. At the lower limit, $x^2J_0Y_0$ behaves as $x^2\ln x$ and $x^2J_1Y_1$ as $-x^2/\pi$, so both vanish. The result is

$$\boxed{W(R)=\frac{mU^2k_F^2}{2\pi\hbar^2}\left[J_0(x)Y_0(x)+J_1(x)Y_1(x)\right]} \tag{3}$$

This holds at every separation for which the contact model and second order suffice.

The closed form was tested against level energies. Two scatterers were placed on a periodic square of side $50/k_F$, with $u=\pm0.05$ averaged to remove odd orders, and the Hamiltonian was diagonalized at $k_BT=0.1E_F$. At $k_FR=4,5,6$ the interaction differed from the thermal average of (3) by at most 0.2 % of the zero-temperature envelope.

## 5. Large separation

Since $J_\nu Y_\nu=\frac12\mathrm{Im}\,H_\nu^2$, the expansion of the Hankel functions is enough:

$$H_\nu=\sqrt{\frac{2}{\pi x}}\,e^{i(x-\nu\pi/2-\pi/4)}\left[1+\frac{i(4\nu^2-1)}{8x}-\frac{(4\nu^2-1)(4\nu^2-9)}{128x^2}+\dots\right].$$

Squaring gives

$$H_0^2=-\frac{2i}{\pi x}e^{2ix}\left[1-\frac{i}{4x}-\frac{5}{32x^2}\right],\qquad
H_1^2=+\frac{2i}{\pi x}e^{2ix}\left[1+\frac{3i}{4x}+\frac{3}{32x^2}\right].$$

The leading terms cancel, because the two squares have opposite phase. Their sum is

$$H_0^2+H_1^2=\frac{2i}{\pi x}e^{2ix}\left[\frac ix+\frac1{4x^2}\right]=-\frac{2}{\pi x^2}e^{2ix}\left[1-\frac{i}{4x}\right],$$

up to terms of order $x^{-4}$. Half the imaginary part is

$$J_0Y_0+J_1Y_1=-\frac{1}{\pi x^2}\left[\sin2x-\frac{\cos2x}{4x}\right]+O(x^{-4}). \tag{4}$$

Inserting the first term in (3), and using $U=\hbar^2u/m$ for the second form, we find

$$\boxed{W(R)\to-\frac{mU^2}{2\pi^2\hbar^2}\,\frac{\sin(2k_FR)}{R^2}=-\frac{E_Fu^2}{\pi^2}\,\frac{\sin2x}{x^2}} \tag{5}$$

The inverse square describes the envelope. The force $-dW/dR$ has the same leading power, since differentiating the sine brings down $2k_F$ and no power of $R$.

For the example, $\hbar^2/m=0.1905$ eV nm². The chosen strength $U=0.05$ eV nm² gives $u=0.05/0.1905=0.2625$, and $k_F=\sqrt{2\times0.4/0.1905}=2.049$ nm⁻¹. The period is $\pi/k_F=1.53$ nm and the prefactor is $0.4\times0.2625^2/\pi^2$ eV $=2792$ µeV. At 5 nm, $x=10.246$ and $\sin2x=0.997$, so

$$W\approx-\frac{2792\times0.997}{10.246^2}\ \text{µeV}=-26.5\ \text{µeV}=-4.2\times10^{-24}\ \text{J},$$

in agreement with (3) to about 0.1 %. At 3 nm the asymptote gives 19.8 µeV and the closed form 22.4 µeV. That separation lies near a node, where $\sin2x=-0.267$ is small and the correction $\cos2x/4x=0.039$ matters. With it, (4) gives 22.7 µeV.

## 6. The same law from the density response

One adatom changes the electron density, and the other feels the change. For potentials with Fourier transform $V(q)$ the second-order energy is $\frac12\int\delta n\,V$. Its two cross terms are equal and give

$$W(R)=\int\frac{d^2q}{(2\pi)^2}\,V(q)^2\chi(q)\,e^{i\mathbf q\cdot\mathbf R},\qquad
\chi(q)=2\int\frac{d^2k}{(2\pi)^2}\,\frac{f_{\mathbf k}-f_{\mathbf k+\mathbf q}}{E_{\mathbf k}-E_{\mathbf k+\mathbf q}},$$

where $f$ is the occupation. Replacing $\mathbf k$ by $-\mathbf k-\mathbf q$ shows that the two terms of $\chi$ are equal. With $E_{\mathbf k}-E_{\mathbf k+\mathbf q}=-(\hbar^2q/m)(q/2+k\cos\varphi)$,

$$\chi(q)=-\frac{m}{\pi^2\hbar^2q}\int_0^{k_F}k\,dk\int_0^{2\pi}\frac{d\varphi}{q/2+k\cos\varphi}.$$

The angular integral is $2\pi/\sqrt{q^2/4-k^2}$ for $k<q/2$. For $k>q/2$ the root is imaginary and the principal value is zero. The radial integral then gives $q/2$ for $q<2k_F$, and $q/2-\sqrt{q^2/4-k_F^2}$ for $q>2k_F$. Thus

$$\chi(q)=-\frac{m}{\pi\hbar^2}\left[1-\Theta(q-2k_F)\sqrt{1-4k_F^2/q^2}\right].$$

Direct quadrature, with $0.01\,ik_F$ added to $q/2$ in the denominator, gave 0.988 for the bracket at $q=k_F$ and 0.255 at $3k_F$. The formula gives 1 and 0.255. The deficit comes from the added imaginary part $i\eta$: with $q/2+i\eta$ in place of $q/2$, the radial integral becomes $q/2+i\eta-\sqrt{(q/2+i\eta)^2-k_F^2}$, and for $q<2k_F$ its real part lowers the bracket by $\eta/\sqrt{k_F^2-q^2/4}$ to first order, which is 0.012 at $q=k_F$.

The response is flat up to $2k_F$ and then weakens abruptly, because $2k_F$ is the largest wavevector that joins two points of the Fermi circle. For a smooth $V(q)$ this singular point controls large $R$. Put $q=2k_F+p$. The singular part of $\chi$ is $(m/\pi\hbar^2)\sqrt{p/k_F}$, and the angular average of the plane wave is $J_0(qR)\approx(\pi k_FR)^{-1/2}\cos(2k_FR+pR-\pi/4)$. Using

$$\int_0^\infty\sqrt p\,e^{ipR}\,dp=\frac{\sqrt\pi}{2}R^{-3/2}e^{3\pi i/4}$$

(understood with a weak convergence factor), we obtain

$$W\to\frac{V(2k_F)^2}{2\pi}\,2k_F\,\frac{m}{\pi\hbar^2\sqrt{k_F}}\,\frac{1}{\sqrt{\pi k_FR}}\,\frac{\sqrt\pi}{2R^{3/2}}\cos\left(2k_FR+\frac\pi2\right)
=-\frac{m\,V(2k_F)^2}{2\pi^2\hbar^2}\,\frac{\sin2k_FR}{R^2}.$$

For contact potentials $V=U$ and this is (5). For a finite range, the strength that counts is the Fourier component for backscattering across the Fermi circle. A Gaussian of width $s$ has $V(q)=Ue^{-q^2s^2/2}$, so $W$ is multiplied by $e^{-4k_F^2s^2}$. A test with $k_Fs=0.3$ at $k_FR=9.25\pi$ and $19.25\pi$ gave factors of 0.6974 and 0.6976, against 0.6977 from the formula. For $s=0.1$ nm in the example the factor is 0.845.

## 7. When scattering is not weak

Repeated scattering replaces $U$ by $t$. With the real part of $g$ at $E_F$ absorbed in $U$, there remains $\mathrm{Im}\,g=-m/2\hbar^2$, and

$$t(E_F)=\frac{U}{1+iu/2}=U\cos\delta\,e^{i\delta},\qquad\tan\delta=-\frac u2 .$$

Since $U=-(2\hbar^2/m)\tan\delta$, this means $|t|^2=(4\hbar^4/m^2)\sin^2\delta$.

To use it at large $R$, keep the leading term $-t^2G_0^2$ of the logarithm in (1). The integrand is analytic above the real energy axis, so the path can be turned to run along $E=E_F+i\omega$:

$$\int_{-\infty}^{E_F}t^2G_0^2\,dE=-i\int_0^\infty t^2G_0^2\Big|_{E_F+i\omega}d\omega .$$

Here $k\approx k_F+i\omega/\hbar v_F$ with $v_F=\hbar k_F/m$, and from section 5

$$G_0^2\approx\frac{im^2}{2\pi\hbar^4x}\,e^{2ix}e^{-2R\omega/\hbar v_F}.$$

The exponential restricts $\omega$ to about $\hbar v_F/2R$, so $t$ may be taken at $E_F$. The $\omega$ integral supplies $\hbar v_F/2R$, and

$$W\to-\frac{m}{2\pi^2\hbar^2R^2}\,\mathrm{Im}\left[t^2e^{2ix}\right]=-\frac{4E_F\sin^2\delta}{\pi^2}\,\frac{\sin(2x+2\delta)}{x^2}. \tag{6}$$

This also shows where the two powers of $1/R$ come from. The round trip of a spreading two-dimensional wave gives one, and the sharp end of the energy integral at $E_F$ gives the other. For small $u$, $4\sin^2\delta\approx u^2$ and (5) returns.

Equation (6) was tested at $k_FR=100$ and $100.6$ against the full integral (1), for $u=0.3$ and $u=4$. The differences were below 2 % of the envelope. Strong scattering thus keeps the period and the inverse square, but changes the amplitude and shifts the phase.

In the example $\delta=-0.13$. At 5 nm the integral (1) gives $-25.6$ µeV instead of $-26.5$ µeV, a change of 4 %. That separation lies at an extremum of $\sin2x$, where a phase shift matters least. Elsewhere the effect is much larger: (1) gives about 38, 16, 13 and 1.9 µeV at 3, 4, 6 and 7 nm, against 22.4, 25.3, 9.8 and 5.3 µeV from (3). At $u=0.26$ second order gives the envelope well, but not the energy at an arbitrary separation. The node at 5.371 nm moves to 5.433 nm, a shift of 0.062 nm, against $-\delta/k_F=0.064$ nm from (6).

## 8. When the Fermi edge is not sharp

At temperature $T$ and fixed chemical potential, the grand potential of independent electrons is the zero-temperature one averaged over the Fermi level, with weight $-f'(E)$. Near $E_F$ the phase $2kR$ changes by $2R\epsilon/\hbar v_F$ when the energy changes by $\epsilon$. The amplitude in (5) does not depend on the Fermi level at fixed $U$ and $m$. The average is therefore

$$\int\frac{e^{2iR\epsilon/\hbar v_F}}{4k_BT\cosh^2(\epsilon/2k_BT)}\,d\epsilon=\frac{R/L_T}{\sinh(R/L_T)},\qquad L_T=\frac{\hbar v_F}{2\pi k_BT}.$$

This factor multiplies (5). For $R\gg L_T$ it tends to $2(R/L_T)e^{-R/L_T}$, and the inverse-square law gives way to exponential decay.

In the example $L_T$ is 72 nm at 10 K and 2.4 nm at 300 K. At 5 nm the factors are 0.999 and 0.53. The average of (3) over all energies also gives 0.53 at 300 K and 5 nm. The linear expansion of the phase fails at larger $R$, because the curvature of $k(E)$ shifts the phase of the oscillation by an amount that grows with distance. At 300 K the shift is 0.015 rad at 5 nm, 0.11 rad at 10 nm and 0.42 rad at 25 nm, so for $R\gg L_T$ the factor does not fix the positions of the nodes.

## 9. What this means on a growing surface

The band parameters are rough values for the surface state of Cu(111). The adatom strength is a chosen value that keeps the scattering weak. It was not computed for a particular element, and metal adatoms on such surfaces can scatter much more strongly.

For the chosen strength, the energy of $-26.5$ µeV at 5 nm is 3 % of $k_BT$ at 10 K, which is 862 µeV. At this distance and temperature such adatoms are hardly steered towards preferred separations. The largest envelope allowed by (6), with $\sin^2\delta=1$, is $4E_F/\pi^2x^2$, or about 1.5 meV at 5 nm. This exceeds $k_BT$ at 10 K, so strongly scattering adatoms could show preferred separations at that temperature if they are mobile enough to find them. The weak formula must not be used for their amplitude or phase.

The sign at a given distance is less secure than the envelope. Raising $E_F$ by 10 %, with $U$ and $m$ held fixed, changes the energy at 5 nm from $-26.5$ to $-13.2$ µeV. The phase $2x=20.5$ grows by the factor $\sqrt{1.1}$, which is a shift of 1.0 radian. That halves the energy but does not yet reverse its sign. Raising $E_F$ by 20 % does: (3) then gives about $+11$ µeV. A prediction for a real surface therefore needs an accurate $k_F$.

Electrostatics can also compete when the scattering is weak. Suppose that each adatom carries a charge of $0.1e$ at a height $h=0.2$ nm above a perfect conductor. Each charge $Q$ feels the other charge and its image, so the interaction is

$$\frac{Q^2}{4\pi\varepsilon_0}\left(\frac1R-\frac1{\sqrt{R^2+4h^2}}\right)=9.2\ \text{µeV at 5 nm},$$

about a third of the size of the electronic term and of opposite sign. It falls as $R^{-3}$ for $R\gg h$, so the electronic envelope wins at larger distance until the thermal decay of section 8 sets in. For these values the electrostatic term is the larger again beyond about 630 nm at 10 K and about 9 nm at 300 K.

The model leaves out scattering of surface-state electrons into the bulk, elastic distortion of the substrate, and departures from a circular, parabolic band. Scattering into the bulk can change both the amplitude and the phase of the oscillation. Loss on the way between the adatoms weakens it. Loss at a weakly scattering adatom can instead strengthen it, because removing part of a wave also scatters the rest. Neither effect was estimated here. The numerical output below lists the second-order energies of the example at separations from 2 to 8 nm.

## Table of computed values

```
INPUT effective mass / electron mass: 0.4
INPUT Fermi energy above band bottom: 0.4 eV
INPUT scatterer strength U: 0.05 eV nm^2
hbar^2/m: 0.1905 eV nm^2
Fermi wavevector kF: 2.0493 nm^-1
oscillation period pi/kF: 1.533 nm
dimensionless strength u: 0.2625
prefactor EF u^2/pi^2: 2792.0 ueV
Table: R (nm), kF R, closed form (ueV), asymptote (ueV)
  2.0  4.099  -157.395  -156.524
  3.0  6.148  22.395  19.759
  4.0  8.197  25.265  26.327
  5.0  10.246  -26.501  -26.524
  6.0  12.296  9.820  9.519
  7.0  14.345  5.254  5.476
  8.0  16.394  -10.143  -10.184
closed form at 5 nm: -26.501 ueV = -4.246e-24 J
T = 10 K: thermal length 72.10 nm
  factor at 5 nm: formula 0.9992, full average 0.9992
T = 100 K: thermal length 7.21 nm
  factor at 5 nm: formula 0.9241, full average 0.9240
T = 300 K: thermal length 2.40 nm
  factor at 5 nm: formula 0.5278, full average 0.5267
kB T at 10 K: 861.7 ueV
phase shift delta: -0.1305 rad
all-order energy at 5 nm: -25.567 ueV
node near 5.4 nm, weak limit: 5.3711 nm
same node, all orders: 5.4330 nm
node shift predicted by -delta/kF: 0.0637 nm
strongest-scattering envelope at 5 nm: 1544 ueV
range factor, Gaussian width 0.1 nm: 0.845
energy at 5 nm with EF raised 10 %: -13.214 ueV
INPUT adatom charge 0.1 e at height 0.2 nm
electrostatic repulsion at 5 nm: 9.17 ueV
TEST diagonalization, weak: error/envelope 1.9e-03
TEST diagonalization, u = 1: error/envelope 4.4e-03
TEST response ratio at q = kF: 0.988, at 3 kF: 0.255
TEST range factor, kF s = 0.3: 0.6974, 0.6976; formula 0.6977
```
